# Why a Half-Filled Dangling-Bond Band on SiC(0001) Can Be Insulating: a program that tests the result

```python
"""
Result under test: a half-filled narrow surface band is insulating when the
on-site repulsion U is several times the bandwidth W, although independent
electrons would make it a metal. Triangular-lattice Hubbard model:
  H = -t sum c^dagger c + U sum n_up n_down,   W = 9 t,
  charge gap = E(N+1) + E(N-1) - 2 E(N).
For U/t -> infinity the gap lies between U - 4W/3 and U - W.
Cluster energies are in units of t; the example is in eV, nm and K.
Doublon = doubly occupied site; hole = empty site.
"""
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh
from scipy.optimize import minimize_scalar
from scipy import constants as const

# Rough typical inputs for the SiC(0001) root-three surface
W = 0.35             # eV, surface bandwidth
U = 2.0              # eV, screened on-site repulsion
side = 0.533         # nm, surface cell side
temperature = 300.0  # K
eps_bulk = 6.5       # electronic dielectric constant
shift = 0.02         # nm, adatom shift when its charge changes by one
phonon = 0.030       # eV, adatom vibration quantum
mass_u = 28.0        # atomic mass units, Si adatom
far_ratio = 0.2      # second-neighbour over first-neighbour hopping
bulk_gap = 3.0       # eV
t = W / 9
u = U / t
kT = const.k * temperature / const.e
J = 4 * t**2 / U

# ---------- independent-electron band on a fine mesh ----------
k = 2 * np.pi * np.arange(900) / 900
k1, k2 = np.meshgrid(k, k)
band = np.sort((-2 * (np.cos(k1) + np.cos(k2) + np.cos(k1 - k2))).ravel())
half = band.size // 2
fermi = band[half]
band_energy = 2 * band[:half].sum() / band.size
dos = 2 * np.mean(abs(band - fermi) < 0.1) / 0.2 / t
assert abs(band[-1] - band[0] - 9) < 1e-9
assert dos > 0.1 / t

# ---------- periodic nine-site cluster ----------
L = 9
bonds = set()
for x in range(3):
    for y in range(3):
        for dx, dy in ((1, 0), (0, 1), (1, -1)):
            a, b = 3 * x + y, 3 * ((x + dx) % 3) + (y + dy) % 3
            bonds.add((min(a, b), max(a, b)))
assert len(bonds) == 27
one_body = np.zeros((L, L))
for a, b in bonds:
    one_body[a, b] = one_body[b, a] = -1
levels = np.linalg.eigvalsh(one_body)
q3 = 2 * np.pi * np.arange(3) / 3
qa, qb = np.meshgrid(q3, q3)
dispersion = -2 * (np.cos(qa) + np.cos(qb) + np.cos(qa - qb))
assert np.allclose(levels, np.sort(dispersion.ravel()), atol=1e-10)


def spin_sector(n):
    """Hopping matrix and occupations for n electrons of one spin."""
    configs = list(combinations(range(L), n))
    states = [sum(1 << i for i in c) for c in configs]
    index = {s: m for m, s in enumerate(states)}
    occ = np.array([[(s >> i) & 1 for i in range(L)] for s in states])
    rows, cols, vals = [], [], []
    for m, s in enumerate(states):
        for a, b in bonds:
            if ((s >> a) & 1) != ((s >> b) & 1):
                between = sum((s >> i) & 1 for i in range(a + 1, b))
                rows.append(index[s ^ (1 << a) ^ (1 << b)])
                cols.append(m)
                vals.append(-1.0 * (-1)**between)
    size = len(states)
    return sp.csr_matrix((vals, (rows, cols)), shape=(size, size)), occ


def hubbard_parts(n_up, n_down):
    """Hopping operator and number of doublons in each configuration."""
    ku, ou = spin_sector(n_up)
    kd, od = spin_sector(n_down)
    hopping = (sp.kron(ku, sp.identity(kd.shape[0]))
               + sp.kron(sp.identity(ku.shape[0]), kd)).tocsr()
    return hopping, (ou @ od.T).ravel().astype(float)


def ground(parts, repulsion):
    hopping, doublons = parts
    h = (hopping + sp.diags(repulsion * doublons)).tocsr()
    if h.shape[0] < 1000:
        e, v = np.linalg.eigh(h.toarray())
    else:
        start = np.random.default_rng(4).normal(size=h.shape[0])
        e, v = eigsh(h, k=1, which="SA", tol=1e-6, ncv=40, v0=start)
    return e[0], v[:, 0]


neutral = hubbard_parts(5, 4)
added = hubbard_parts(5, 5)
removed = hubbard_parts(4, 4)


def charge_gap(repulsion):
    e0, v0 = ground(neutral, repulsion)
    gap = (ground(added, repulsion)[0] + ground(removed, repulsion)[0]
           - 2 * e0)
    return gap, e0, v0


gap_free = charge_gap(0.0)[0]
gap_example, spin_energy, vector = charge_gap(u)
u_large = 200.0
gap_large, spin_large, _ = charge_gap(u_large)
double_occ = np.sum(neutral[1] * vector**2) / L
assert abs(gap_free) < 1e-3
# Three coupled groups of three spins: spin energy is -12 J
assert abs(spin_large / (-48 / u_large) - 1) < 0.01
assert abs(spin_energy / (-48 / u) - 1) < 0.08

# Fully polarized background from the many-electron matrices
polar_add = ground(hubbard_parts(9, 1), u)[0]
polar_remove = ground(hubbard_parts(8, 0), u)[0]
polar_gap = polar_add + polar_remove
assert abs(polar_gap - (u - 9)) < 1e-9

# Carrier motion with the number of doublons held at its minimum


def projected(parts, number):
    keep = np.flatnonzero(parts[1] == number)
    m = parts[0][keep][:, keep].toarray()
    assert np.allclose(abs(m).sum(axis=1), 6)
    return np.linalg.eigvalsh(m)


doublon = projected(added, 1)
hole = projected(removed, 0)
assert abs(doublon[0] + 6) < 1e-8
assert -6 - 1e-8 <= hole[0] <= -3 + 1e-8
# Reversing the sign of t exchanges the two carriers
assert abs(-hole[-1] - doublon[0]) < 1e-8
assert abs(-doublon[-1] - hole[0]) < 1e-8
limit_large = u_large + doublon[0] + hole[0]
assert abs(gap_large - limit_large) < 0.5
finite_u = 36 * t**2 / U
assert U - 12 * t - 2 * finite_u <= gap_example * t <= U

# Double occupancy of an explicit determinant of plane waves
sites = np.array([(x, y) for x in range(3) for y in range(3)])
waves = np.exp(2j * np.pi * sites @ sites.T / 3) / 3


def determinant_density(n):
    probability = np.array([abs(np.linalg.det(waves[list(c), :n]))**2
                            for c in combinations(range(L), n)])
    assert abs(probability.sum() - 1) < 1e-10
    return probability


det_double = np.sum(np.outer(determinant_density(5),
                             determinant_density(4)).ravel()
                    * neutral[1]) / L
assert abs(det_double - (5 / 9) * (4 / 9)) < 1e-10

# ---------- thermal spectrum of a four-site rhombus ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
c = []
for mode in range(8):
    op = np.eye(1)
    for p in range(8):
        factor = parity if p < mode else lower if p == mode else np.eye(2)
        op = np.kron(op, factor)
    c.append(op)
num = [a.T @ a for a in c]
rhombus = ((0, 1), (1, 2), (2, 3), (0, 3), (0, 2))
bond_spin = np.zeros((256, 256))
for i, j in rhombus:
    plus_i = c[2 * i].T @ c[2 * i + 1]
    plus_j = c[2 * j].T @ c[2 * j + 1]
    flip = plus_i @ plus_j.T
    z_i = (num[2 * i] - num[2 * i + 1]) / 2
    z_j = (num[2 * j] - num[2 * j + 1]) / 2
    bond_spin += ((flip + flip.T) / 2 + z_i @ z_j) / len(rhombus)
window = 0.7  # eV on either side of the chemical potential


def thermal(repulsion, energy_T):
    h = np.zeros((256, 256))
    for i, j in rhombus:
        for s in (0, 1):
            hop = c[2 * i + s].T @ c[2 * j + s]
            h -= t * (hop + hop.T)
    for i in range(4):
        h += repulsion * num[2 * i] @ num[2 * i + 1]
    h -= repulsion / 2 * sum(num)
    e, v = np.linalg.eigh(h)
    p = np.exp(-(e - e[0]) / energy_T)
    p /= p.sum()
    omega = e[None, :] - e[:, None]
    inside = total = 0.0
    for a in c:
        weight = (v.T @ a @ v)**2 * (p[:, None] + p[None, :]) / 8
        total += weight.sum()
        inside += weight[abs(omega) < window].sum()
    assert abs(total - 1) < 1e-9
    return inside, p @ np.diag(v.T @ bond_spin @ v)


weight_hot, spin_hot = thermal(U, kT)
weight_free, _ = thermal(0.0, kT)
_, spin_cold = thermal(U, kT / 300)
assert weight_hot < 1e-6 and weight_free > 0.99
spin_formula = -3 * J / (16 * kT)
assert abs(spin_hot / spin_formula - 1) < 0.20
assert abs(spin_hot) < 0.2 * abs(spin_cold)

# ---------- neglected intersite repulsion ----------
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
V = coulomb / ((eps_bulk + 1) / 2 * side)


def lattice_sum(q1, q2, cutoff):
    n = np.arange(-6 * cutoff, 6 * cutoff + 1)
    m1, m2 = np.meshgrid(n, n)
    r2 = (m1**2 + m2**2 + m1 * m2).astype(float)
    r2[r2 == 0] = np.inf
    return np.sum(np.cos(q1 * m1 + q2 * m2)
                  * np.exp(-r2 / cutoff**2) / np.sqrt(r2))


grid = 2 * np.pi * np.arange(12) / 12
sums = np.array([[lattice_sum(a, b, 15) for b in grid] for a in grid])
corner = lattice_sum(2 * np.pi / 3, -2 * np.pi / 3, 60)
assert abs(sums.min() - sums[4, 8]) < 1e-9
assert abs(sums[4, 8] - corner) < 2e-3

# ---------- neglected adatom relaxation ----------
omega_ph = phonon * const.e / const.hbar
spring = mass_u * const.atomic_mass * omega_ph**2 / const.e * 1e-18
relax = spring * shift**2 / 2


def relaxed_energy(n):
    def energy(x):
        return (U * n * (n - 1) / 2 + spring * x**2 / 2
                - spring * shift * (n - 1) * x)
    return minimize_scalar(energy, bounds=(-0.1, 0.1), method="bounded",
                           options={"xatol": 1e-10}).fun


U_relaxed = relaxed_energy(2) + relaxed_energy(0) - 2 * relaxed_energy(1)
assert abs(U_relaxed - (U - 2 * relax)) < 1e-6
margin = U_relaxed + V * corner
assert margin > 0
far_bound = U - 12 * t * (1 + far_ratio)
gap_eV = gap_example * t
assert far_bound > 0 and gap_eV < bulk_gap
density = 1 / (np.sqrt(3) / 2 * (side * 1e-7)**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input bandwidth W", W, "eV")
show("Input on-site repulsion U", U, "eV")
show("Input cell side", side, "nm")
show("Input temperature", temperature, "K")
show("Hopping t = W/9", t, "eV")
show("Ratio U/W", U / W)
show("Ratio U/t", u)
show("Dangling bonds per area", density, "cm^-2", 3)
show("Band: Fermi level from band centre of mass", fermi * t, "eV")
show("Band: Fermi level over t", fermi)
show("Band: density of states at Fermi level", dos, "1/(eV cell)", 3)
show("Band: kinetic energy per cell e0", band_energy * t, "eV")
show("Band state: repulsion per cell U/4", U / 4, "eV")
show("Band state: total energy per cell", band_energy * t + U / 4, "eV")
show("Nine-site determinant: double occupancy", det_double)
show("Nine-site ground state: double occupancy", double_occ)
print(f"Nine-site gap at U = 0: {abs(gap_free * t):.4f} eV")
show("Nine-site gap at example U", gap_eV, "eV")
show("Polarized-background gap", polar_gap * t, "eV")
show("Leading lower bound U - 4W/3", U - 4 * W / 3, "eV")
show("Leading upper bound U - W", U - W, "eV")
show("Lowest doublon kinetic energy over t", doublon[0])
show("Lowest hole kinetic energy over t (nine sites)", hole[0])
show("Large-U check: U/t", u_large)
show("Large-U check: gap over t", gap_large)
show("Large-U check: limiting formula over t", limit_large)
show("Spin coupling J", J * 1000, "meV")
show("J as a temperature", J * const.e / const.k, "K", 3)
show("Nine-site spin energy over J", spin_energy * t / J)
show("Thermal energy kT", kT * 1000, "meV")
show("Rhombus: neighbour spin correlation at 300 K", spin_hot, "", 3)
show("Rhombus: high-temperature formula", spin_formula, "", 3)
show("Rhombus: neighbour spin correlation at 1 K", spin_cold, "", 3)
show("Rhombus: spectral half-window", window, "eV")
print(f"Rhombus: weight in window at 300 K: {abs(weight_hot):.1e}")
show("Rhombus: same weight with U = 0", weight_free)
show("Input electronic dielectric constant", eps_bulk)
show("Neglected neighbour repulsion V", V, "eV", 3)
show("Neighbouring electron-hole pair at t = 0, U - V", U - V, "eV", 3)
show("Lattice sum f at zone corner", corner)
show("Input adatom shift", shift, "nm")
show("Input phonon energy", phonon, "eV")
show("Input adatom mass", mass_u, "u")
show("Adatom spring constant", spring, "eV/nm^2", 3)
show("Relaxation energy E_r", relax, "eV", 3)
show("U after relaxation", U_relaxed, "eV", 3)
show("Charge-order margin with V and relaxation", margin, "eV", 3)
show("Input second-neighbour hopping ratio", far_ratio)
show("Lower gap bound with farther hopping", far_bound, "eV", 3)
show("Two-hop energy 36 t^2/U", finite_u, "eV", 3)
show("Nine-site gap over 2kT", gap_eV / (2 * kT), "", 3)
show("Input bulk band gap", bulk_gap, "eV")
print("OK")
```

It prints:

```
Input bandwidth W: 0.35 eV
Input on-site repulsion U: 2 eV
Input cell side: 0.533 nm
Input temperature: 300 K
Hopping t = W/9: 0.03889 eV
Ratio U/W: 5.714
Ratio U/t: 51.43
Dangling bonds per area: 4.06e+14 cm^-2
Band: Fermi level from band centre of mass: 0.03248 eV
Band: Fermi level over t: 0.8352
Band: density of states at Fermi level: 7.21 1/(eV cell)
Band: kinetic energy per cell e0: -0.07687 eV
Band state: repulsion per cell U/4: 0.5 eV
Band state: total energy per cell: 0.4231 eV
Nine-site determinant: double occupancy: 0.2469
Nine-site ground state: double occupancy: 0.00195
Nine-site gap at U = 0: 0.0000 eV
Nine-site gap at example U: 1.647 eV
Polarized-background gap: 1.65 eV
Leading lower bound U - 4W/3: 1.533 eV
Leading upper bound U - W: 1.65 eV
Lowest doublon kinetic energy over t: -6
Lowest hole kinetic energy over t (nine sites): -4
Large-U check: U/t: 200
Large-U check: gap over t: 190.2
Large-U check: limiting formula over t: 190
Spin coupling J: 3.025 meV
J as a temperature: 35.1 K
Nine-site spin energy over J: -11.87
Thermal energy kT: 25.85 meV
Rhombus: neighbour spin correlation at 300 K: -0.0214
Rhombus: high-temperature formula: -0.0219
Rhombus: neighbour spin correlation at 1 K: -0.349
Rhombus: spectral half-window: 0.7 eV
Rhombus: weight in window at 300 K: 6.6e-31
Rhombus: same weight with U = 0: 1
Input electronic dielectric constant: 6.5
Neglected neighbour repulsion V: 0.72 eV
Neighbouring electron-hole pair at t = 0, U - V: 1.28 eV
Lattice sum f at zone corner: -1.542
Input adatom shift: 0.02 nm
Input phonon energy: 0.03 eV
Input adatom mass: 28 u
Adatom spring constant: 603 eV/nm^2
Relaxation energy E_r: 0.121 eV
U after relaxation: 1.76 eV
Charge-order margin with V and relaxation: 0.648 eV
Input second-neighbour hopping ratio: 0.2
Lower gap bound with farther hopping: 1.44 eV
Two-hop energy 36 t^2/U: 0.0272 eV
Nine-site gap over 2kT: 31.8
Input bulk band gap: 3 eV
OK
```
